\section*{Ion--ion resonance density: dropping the collisionless assumption}

A cold, collisionless slab of positive and negative ions that carries a fixed RF current has a field resonance at the density $n_0=\epsilon_0\mu\omega^2/e^2$, where $\mu$ is the reduced ion mass and $\omega$ the angular drive frequency. We take the density at which the field peaks as the resonance estimate for the onset of striations, that is, of spatially periodic layers in the ion density. This page adds friction between the ions and the gas and derives the position, width and height of the peak. The width appears at first order in the collision frequencies and the shift at second order.

\subsection*{Premises and conventions}

We use SI units, with $e>0$ the elementary charge, and keep the following premises throughout.
\begin{itemize}
\item The slab contains two singly charged ion species with masses $M_+$ and $M_-$, each with the same uniform density $n$. We treat its interior, where the field $E$ and the ion velocities $v_\pm$ are uniform and normal to the faces.
\item The ions are cold, so there is no pressure force, and the electron current is set to zero.
\item The total current density, conduction plus displacement, has a fixed amplitude $J$ and a fixed frequency $\omega$. The quantity we vary is $n$.
\item We consider the periodic response, written as the real part of a complex amplitude times $\exp(-i\omega t)$.
\end{itemize}
Collisions are described by constant momentum-loss frequencies $\nu_\pm$ against a gas at rest. Uniform flow has no convective acceleration, so the equations of motion are linear:
\begin{equation}
M_\pm\frac{dv_\pm}{dt}=\pm eE-M_\pm\nu_\pm v_\pm .
\label{eq:motion}
\end{equation}
The amplitudes are tied to the drive by
\begin{equation}
J=en\,(v_+-v_-)-i\omega\epsilon_0E .
\label{eq:current}
\end{equation}

\subsection*{Where the assumption enters}

The conduction current depends on the relative velocity $u=v_+-v_-$. The collisionless assumption, $\nu_+=\nu_-=0$, is used when the two equations \eqref{eq:motion} are divided by their masses and subtracted. It leaves a closed equation for $u$,
\begin{equation}
-i\omega\mu u=eE,\qquad \frac{1}{\mu}=\frac{1}{M_+}+\frac{1}{M_-}.
\label{eq:free}
\end{equation}
Substituting $u$ in Eq.~\eqref{eq:current} gives
\begin{equation}
|E|=\frac{J}{\omega\epsilon_0\,|1-\omega_{ii}^2/\omega^2|},\qquad
\omega_{ii}^2=\frac{e^2n}{\epsilon_0\mu}.
\label{eq:ideal}
\end{equation}
The ion current and the displacement current are in antiphase. They cancel when $\omega_{ii}=\omega$, so the field needed to carry $J$ diverges at
\begin{equation}
n_0=\frac{\epsilon_0\mu\omega^2}{e^2}.
\label{eq:n0}
\end{equation}
The assumption thus supplies two things: the relative motion is undamped, and it is decoupled from the motion of the centre of mass.

\subsection*{Restoring the friction}

Define the weights $w_\pm=\mu/M_\pm$, which add up to one, and the ratios $\gamma_\pm=\nu_\pm/\omega$. The centre-of-mass velocity of an ion pair is $V=w_-v_++w_+v_-$, so that $v_+=V+w_+u$ and $v_-=V-w_-u$. In these variables Eq.~\eqref{eq:motion} becomes
\begin{equation}
-i\omega\mu\left[(1+i\gamma_u)\,u+i\delta\,V\right]=eE,
\label{eq:rel}
\end{equation}
\begin{equation}
(1+i\gamma_V)\,V+i\,w_+w_-\delta\,u=0,
\label{eq:com}
\end{equation}
with
\begin{equation}
\gamma_u=w_+\gamma_++w_-\gamma_-,\qquad
\gamma_V=w_-\gamma_++w_+\gamma_-,\qquad
\delta=\gamma_+-\gamma_- .
\label{eq:rates}
\end{equation}
Here $\gamma_u$ damps the relative motion, $\gamma_V$ damps the centre-of-mass motion, and $\delta$ couples the two. The electric forces on a pair cancel, which is why $E$ is absent from Eq.~\eqref{eq:com}. The friction forces on two ions with opposite momenta fail to cancel if $\nu_+\ne\nu_-$, and their sum drives $V$.

Solving Eq.~\eqref{eq:com} for $V$ and inserting it in Eq.~\eqref{eq:rel} gives $-i\omega\mu Z u=eE$. This is Eq.~\eqref{eq:free} with the reduced mass multiplied by the complex factor
\begin{equation}
Z=1+i\gamma_u+\frac{w_+w_-\delta^2}{1+i\gamma_V}\equiv X+i\Gamma .
\label{eq:Z}
\end{equation}
Its real and imaginary parts are
\begin{equation}
X=1+\frac{w_+w_-\delta^2}{1+\gamma_V^2},\qquad
\Gamma=\gamma_u-\frac{w_+w_-\delta^2\,\gamma_V}{1+\gamma_V^2}
=\frac{\gamma_u+\gamma_V\gamma_+\gamma_-}{1+\gamma_V^2}.
\label{eq:XG}
\end{equation}
The last form follows from $\gamma_u\gamma_V-w_+w_-\delta^2=\gamma_+\gamma_-$ and shows that $\Gamma>0$ as soon as either species collides.

Equation~\eqref{eq:current} now reads $J=-i\omega\epsilon_0\epsilon_rE$, with relative permittivity $\epsilon_r=1-x/Z$ and $x=n/n_0$. We measure the field against $J/(\omega\epsilon_0)$, its amplitude in an empty gap, and obtain the enhancement
\begin{equation}
G(x)\equiv\frac{\omega\epsilon_0|E|}{J}
=\sqrt{\frac{X^2+\Gamma^2}{(x-X)^2+\Gamma^2}} .
\label{eq:G}
\end{equation}
For $X=1$ and $\Gamma=0$ this returns Eq.~\eqref{eq:ideal}. Neither $X$ nor $\Gamma$ depends on $n$, so $|E|^2$ is a Lorentzian in the density. The position of the peak, the half width at half maximum of $|E|^2$ and the peak enhancement are
\begin{equation}
n_{\mathrm{pk}}=Xn_0,\qquad
\Delta n=\Gamma n_0,\qquad
G_{\max}=\sqrt{1+X^2/\Gamma^2}.
\label{eq:peak}
\end{equation}

\subsection*{The first correction}

Let both $\gamma_\pm$ be small, of order $\gamma$, at a fixed ratio. Expanding Eqs.~\eqref{eq:XG} and \eqref{eq:peak} gives
\begin{equation}
\frac{\Delta n}{n_0}=\gamma_u+O(\gamma^3),\qquad
G_{\max}=\frac{1}{\gamma_u}+O(\gamma).
\label{eq:first}
\end{equation}
At first order, friction replaces the divergence by a finite peak centred on $n_0$. The first correction to the resonance density is of second order:
\begin{equation}
n_{\mathrm{pk}}=\frac{\epsilon_0\mu\omega^2}{e^2}
\left[1+\frac{M_+M_-}{(M_++M_-)^2}\,
\frac{(\nu_+-\nu_-)^2}{\omega^2}+O(\gamma^4)\right].
\label{eq:shift}
\end{equation}
Unequal collision frequencies move the peak to higher density, whichever species collides more often. For equal collision frequencies Eq.~\eqref{eq:XG} gives $X=1$, and the peak stays at $n_0$ for any strength of friction.

The field maximum and the zero of $\mathrm{Re}\,\epsilon_r$ coincide without collisions, but friction separates them. Since $\mathrm{Re}\,\epsilon_r=1-xX/(X^2+\Gamma^2)$, the zero lies at
\begin{equation}
n_{\mathrm{z}}=n_0\left(X+\frac{\Gamma^2}{X}\right),
\label{eq:zero}
\end{equation}
which exceeds $n_{\mathrm{pk}}$ even for equal collision frequencies.

\subsection*{Size for CF$_3^+$ and F$^-$ in CF$_4$}

We take $M_+=69$~amu for CF$_3^+$, $M_-=19$~amu for F$^-$ and a drive frequency $\omega/2\pi=13.56$~MHz. Then $\mu=14.9$~amu, $w_+=0.216$ and $w_-=0.784$, and Eq.~\eqref{eq:n0} gives $n_0=6.19 \times 10^{16}$~m$^{-3}$.

For the friction we use the model $\nu_\pm=k_\pm N$, where $N=p/(k_BT)$ is the density of an ideal gas at pressure $p$ and temperature $T$. The momentum-loss coefficients are assumed round values, $k_+=4 \times 10^{-16}$~m$^3$/s and $k_-=10^{-15}$~m$^3$/s. The corrections below are therefore those of this model gas.

At $p=100$~Pa and $T=300$~K we find $\gamma_+=0.113$ and $\gamma_-=0.283$, hence $\gamma_u=0.247$ and $\gamma_V=0.150$. The lighter ion, F$^-$, contributes 90\% of $\gamma_u$.

Equation~\eqref{eq:shift} puts the peak 0.489\% above $n_0$. The unexpanded Eq.~\eqref{eq:XG} gives 0.479\%, or $n_{\mathrm{pk}}=6.22 \times 10^{16}$~m$^{-3}$. The half width is 24.7\% of $n_0$ at first order and 24.6\% without expansion, which is 51 times the shift. The peak enhancement is $4.05$ from Eq.~\eqref{eq:first} and $4.21$ from Eq.~\eqref{eq:peak}. The zero of $\mathrm{Re}\,\epsilon_r$ lies 6.5\% above $n_0$, more than ten times as far from it as the field maximum.

The change in the field itself depends on the distance from resonance. At $n=n_0/2$, friction lowers $G$ from $2$ to $1.84$. At $n=9n_0/10$, it lowers $G$ from $10$ to $3.87$.

The table evaluates Eqs.~\eqref{eq:XG} and \eqref{eq:peak} at four pressures, with $T$ and $k_\pm$ fixed.

\begin{center}
\begin{tabular}{ccccc}
\hline
$p$ (Pa) & $\gamma_u$ & shift $X-1$ (\%) & half width $\Gamma$ (\%) & $G_{\max}$ \\
\hline
$10$ & $0.0247$ & $0.00489$ & $2.47$ & $40.6$ \\
$30$ & $0.0740$ & $0.0440$ & $7.40$ & $13.6$ \\
$100$ & $0.247$ & $0.479$ & $24.6$ & $4.21$ \\
$300$ & $0.740$ & $3.66$ & $72.3$ & $1.75$ \\
\hline
\end{tabular}
\end{center}

Both $\delta$ and $\gamma_V$ are proportional to $p$, so the shift in Eq.~\eqref{eq:XG} rises monotonically with pressure towards the bound $w_+w_-\delta^2/\gamma_V^2$, here 21.7\%. Over the tabulated range the peak lies at most 3.66\% above the collisionless estimate $n_0$, while its height falls from $40.6$ to $1.75$ times the empty-gap field.